**One deep barrier, two spin-dependent transmissions**

The program solves a tight-binding contact between a ferromagnetic metal and a nonmagnetic semiconductor, with electrostatics and induced exchange treated self-consistently. The barrier $\Phi$ is the deep conduction edge minus the Fermi energy, $m_i$ is the moment of layer $i$, $I$ the exchange parameter, and $T_\sigma$ the transmission for spin $\sigma$. The program asserts that the two deep edges agree within $10^{-6}$ eV and that separately located transmission onsets coincide with them. It also asserts agreement of layer densities with diagonalization of a long finite chain, of Green-function transmission with wave matching, of gap-state decay with the complex band, and of the linear exchange law with libxc. The output shows a common barrier of 0.604 eV, although the exchange splitting in the first semiconductor layer is 0.149 eV. At 0.05 eV above the barrier the transmissions are 0.341 for up and 0.886 for down. With equal interface bonds the contrast is weak, 0.507 against 0.540, and the common barrier moves to 0.542 eV. Imposing a 0.1 eV splitting on the semiconductor itself separates the onsets by 0.1 eV, as the counterexample requires.

## Numerical verification

```python
"""
RESULT UNDER TEST: a ferromagnetic metal on a nonmagnetic semiconductor has
one deep electron barrier for both spins, although interface exchange,
gap-state weight and transmission depend on spin.

Model: layers i along z, hopping -t, Fermi energy zero. Spin s=+1 (up), -1 (down)
has site energy e_i + phi_i - s*(fixed splitting_i + I*m_i)/2.
phi = electrostatic energy, m = induced moment in the semiconductor,
I = exchange parameter, delta = half gap, d = layer spacing, A = cell area.
The metal-semiconductor bond may depend on spin through orbital character.
The right lead inherits the last-site potential of EACH spin, so equality of
the two deep band edges is not imposed. The left lead is the bulk ferromagnet.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from pyscf.dft import libxc

t, delta, d, A = 1.5, 0.7, 1.4, 16.0
metal_center, metal_split = 1.6, 2.0
bare_midgap, I = 0.3, 1.0
interface_bonds = (2.0, 1.0)
n_metal, n_semi = 30, 40
spins = (1, -1)
C = sc.e / sc.epsilon_0 * 1e10 * d / A
hartree = sc.physical_constants['Hartree energy in eV'][0]
bohr = sc.physical_constants['Bohr radius'][0] * 1e10

# Integration along the imaginary energy axis gives zero-temperature densities.
x, w = np.polynomial.legendre.leggauss(60)
y = (1 + x) / (1 - x)
wy = 2 * w / (1 - x)**2


def lead_green(z_first, z_second):
    """Surface Green function of a semi-infinite alternating chain."""
    p = z_first * z_second
    return 2 / (1 + np.sqrt(1 - 4*t*t/p)) / z_first


def right_sigma(z, last_potential):
    # The last explicit site is the low-energy sublattice.
    return t*t*lead_green(z - last_potential - 2*delta, z - last_potential)


def hoppings(n, bond):
    """Bonds inside the explicit region; one joins metal to semiconductor."""
    out = np.full(n-1, t)
    out[n-n_semi-1] = bond
    return out


def green(z, v, left_v, bond):
    """Batched Green function of the explicit region with both leads."""
    z = np.atleast_1d(z)
    n = len(v)
    hop = hoppings(n, bond)
    h = np.diag(v) - np.diag(hop, 1) - np.diag(hop, -1)
    a = z[:, None, None]*np.eye(n) - h
    a[:, 0, 0] -= t*t*lead_green(z - left_v, z - left_v)
    a[:, -1, -1] -= right_sigma(z, v[-1])
    return np.linalg.inv(a)


def density_response(v, left_v, bond):
    """Site density and its derivative, including motion of right lead."""
    z = 1j*y
    g = green(z, v, left_v, bond)
    n = 0.5 + wy @ np.diagonal(g, axis1=1, axis2=2).real / np.pi
    step = 1e-4
    ds = (right_sigma(z, v[-1]+step) - right_sigma(z, v[-1]-step))/(2*step)
    g2 = g*g
    g2[:, :, -1] *= (1 + ds)[:, None]
    chi = np.tensordot(wy, g2.real, axes=(0, 0))/np.pi
    return n, chi


def metal_density(v):
    return 0.5 - np.arcsin(v/(2*t))/np.pi


q = (np.arange(4000)+0.5)*np.pi/4000
band = np.sqrt(delta**2 + 4*t*t*np.cos(q)**2)
high_site_density = np.mean((1-delta/band)/2)
semi_density = np.where(np.arange(n_semi) % 2 == 0,
                        high_site_density, 1-high_site_density)


def solve_contact(nm=n_metal, split=metal_split, semi_split=0.0,
                  bonds=interface_bonds, start=None):
    """Newton solution of coupled electrostatics and induced exchange."""
    n = nm+n_semi
    semi = slice(nm, n)
    base = np.full(n, metal_center)
    base[semi] = bare_midgap + delta*np.where(np.arange(n_semi) % 2 == 0, 1, -1)
    fixed = np.full(n, split)
    fixed[semi] = semi_split
    left = [metal_center-s*split/2 for s in spins]
    background = np.full(n, sum(metal_density(v) for v in left))
    background[semi] = 2*semi_density
    lap = -2*np.eye(n)+np.eye(n, k=1)+np.eye(n, k=-1)
    lap[-1, -1] = -1

    def evaluate(u):
        phi, m = u[:n], u[n:]
        field = fixed.copy()
        field[semi] += I*m
        vs = [base+phi-s*field/2 for s in spins]
        data = [density_response(v, lv, b) for v, lv, b in zip(vs, left, bonds)]
        nu, nd = data[0][0], data[1][0]
        residual = np.r_[lap@phi/C + nu+nd-background, m-(nu-nd)[semi]]
        return residual, vs, data

    u = np.zeros(n+n_semi) if start is None else start.copy()
    residual, vs, data = evaluate(u)
    for _ in range(40):
        if np.max(abs(residual)) < 1e-10:
            break
        cu, cd = data[0][1], data[1][1]
        total, diff = cu+cd, cu-cd
        jac = np.block([[lap/C+total, -I/2*diff[:, semi]],
                        [-diff[semi], np.eye(n_semi)+I/2*total[semi, semi]]])
        change = np.linalg.solve(jac, -residual)
        factor = 1.0
        old = np.linalg.norm(residual)
        for _ in range(10):
            trial = u+factor*change
            result = evaluate(trial)
            if np.linalg.norm(result[0]) < old:
                break
            factor /= 2
        u = trial
        residual, vs, data = result
    assert np.max(abs(residual)) < 1e-10, "self-consistency not reached"
    return dict(u=u, phi=u[:n], m=u[n:], v=vs, left=left, bonds=bonds,
                n=[data[0][0], data[1][0]], background=background)


def channels(contact):
    return list(zip(contact['v'], contact['left'], contact['bonds']))


def transmission(energy, v, left_v, bond):
    """Transmission by wave matching, from right to left."""
    e = np.atleast_1d(energy).astype(float)
    hop = np.r_[t, hoppings(len(v), bond), t]
    right = -right_sigma(e+1e-13j, v[-1])/t
    current = 2*t*right.imag
    psi = np.ones_like(right)
    for i in range(len(v)-1, -1, -1):
        previous = (-(e-v[i])*psi-hop[i+1]*right)/hop[i]
        psi, right = previous, psi
    far = -(e-left_v)*psi/t-right
    k = np.arccos((left_v-e)/(2*t))
    incoming = (psi-np.exp(-1j*k)*far)/(2j*np.sin(k))
    return current/(2*t*np.sin(k)*abs(incoming)**2)


def onset(v, left_v, bond):
    """Find the transmission threshold without using the band-edge formula."""
    low, high = 0.0, 1.35
    assert transmission(low, v, left_v, bond)[0] < 1e-4
    assert transmission(high, v, left_v, bond)[0] > 1e-4
    for _ in range(45):
        mid = (low+high)/2
        if transmission(mid, v, left_v, bond)[0] > 1e-4:
            high = mid
        else:
            low = mid
    return (low+high)/2


# Contour densities against closed band filling of the bulk metal.
for s in spins:
    v = metal_center-s*metal_split/2
    z = 1j*y-v
    g = 1/(z-2*t*t*lead_green(z, z))
    assert abs(0.5+wy@g.real/np.pi-metal_density(v)) < 1e-8

main = solve_contact()
edge = [v[-1]+2*delta for v in main['v']]
barrier = np.mean(edge)
thresholds = [onset(*channel) for channel in channels(main)]
assert 0 < barrier < 2*delta
assert abs(edge[0]-edge[1]) < 1e-6
assert max(abs(np.array(thresholds)-edge)) < 1e-6

# The electrostatic step must equal the first moment of total excess charge.
excess = sum(main['n'])-main['background']
moment_step = C*np.sum((np.arange(len(excess))+1)*excess)
assert abs(moment_step-main['phi'][-1]) < 1e-5

# Independent densities: diagonalize a long finite chain in the same potential.
finite_density = []
for v, lv, bond in channels(main):
    tail = v[-1]+delta+delta*np.where(np.arange(60) % 2 == 0, 1, -1)
    long_v = np.r_[np.full(1500, lv), v, tail]
    hop = np.full(len(long_v)-1, t)
    first = 1500+n_metal
    hop[first-1] = bond
    _, states = eigh_tridiagonal(long_v, -hop, select='v', select_range=(-20, 0))
    finite_density.append(np.sum(states[first:first+12]**2, axis=1))
density_error = max(np.max(abs(a-n[n_metal:n_metal+12]))
                    for a, n in zip(finite_density, main['n']))
assert density_error < 3e-3  # discrete levels of the finite metal

# Gap states: equal decay, unequal weights.
ldos = []
for channel in channels(main):
    g = green(np.array([1e-12j]), *channel)[0]
    ldos.append(-np.diag(g).imag[n_metal:]/np.pi)
ldos = np.array(ldos)
energy_from_midgap = -(barrier-delta)
kappa = np.arcsinh(np.sqrt(delta**2-energy_from_midgap**2)/(2*t))/d
decay = np.log(ldos[:, 15]/ldos[:, 35])/(20*d)
assert np.max(abs(decay/(2*kappa)-1)) < 0.01
ratio = ldos[0]/ldos[1]
assert abs(ratio[35]/ratio[15]-1) < 0.02
polarization = (ldos[0]-ldos[1])/(ldos[0]+ldos[1])
depth = (np.arange(n_semi)+1)*d
cell_m = abs(main['m'][:-1])+abs(main['m'][1:])
envelope = cell_m*np.exp(0.95*2*kappa*depth[:-1])
assert max(envelope[29:38]) < max(envelope[3:10])

# Transmission by Green functions against direct wave matching.
probe = barrier+0.05
trans = []
for v, lv, bond in channels(main):
    z = probe+1e-12j
    g = green(np.array([z]), v, lv, bond)[0]
    gl = -2*(t*t*lead_green(z-lv, z-lv)).imag
    gr = -2*right_sigma(z, v[-1]).imag
    tg = gl*gr*abs(g[0, -1])**2
    tw = transmission(probe, v, lv, bond)[0]
    assert abs(tg-tw) < 1e-7 and 0 < tw <= 1+1e-8
    trans.append(tw)
assert max(trans)/min(trans) > 1.5


def thermal(temp):
    """Relative current integrals and their activation energies."""
    kt = sc.k*temp/sc.e
    nodes, weights = np.polynomial.legendre.leggauss(100)
    u = 2.5*(nodes+1)
    out = []
    for channel, ec in zip(channels(main), edge):
        e = ec+kt*u*u
        f = 2.5*weights*2*u*np.exp(-u*u)*transmission(e, *channel)
        out.append((np.sum(f), np.sum(f*e)/np.sum(f)))
    return kt, out


kt300, hot = thermal(300)
kt100, cold = thermal(100)
for kt, values in ((kt300, hot), (kt100, cold)):
    assert abs(values[0][1]-values[1][1]) < 0.5*kt
current_ratio = hot[0][0]/hot[1][0]

# Equal-bond comparisons, a longer metal, and a magnetic semiconductor.
variant_splits = (0.0, metal_split)
variants = [solve_contact(split=s, bonds=(t, t), start=main['u'])
            for s in variant_splits]
variant_edges = [[v[-1]+2*delta for v in r['v']] for r in variants]
assert all(abs(e[0]-e[1]) < 1e-6 for e in variant_edges)
variant_trans = [[transmission(np.mean(e)+0.05, *c)[0] for c in channels(r)]
                 for r, e in zip(variants, variant_edges)]
long_contact = solve_contact(nm=45)
long_barrier = np.mean([v[-1]+2*delta for v in long_contact['v']])
assert abs(long_barrier-barrier) < 0.05
magnetic = solve_contact(semi_split=0.1, start=main['u'])
magnetic_onsets = [onset(*channel) for channel in channels(magnetic)]
magnetic_gap = magnetic_onsets[1]-magnetic_onsets[0]
assert abs(magnetic_gap-0.1) < 1e-5

# Linear local-exchange law against libxc, at four electrons per layer cell.
n_au = 4/(A*d)*bohr**3
m_au = 1e-3*n_au
rho = (np.array([(n_au+m_au)/2]), np.array([(n_au-m_au)/2]))
parameters = []
for functional in ('LDA,', 'LDA,PW'):
    vx = np.asarray(libxc.eval_xc(functional, rho, spin=1, deriv=1)[1][0]).ravel()
    parameters.append((vx[1]-vx[0])/m_au*hartree*bohr**3/(A*d))
linear_I = (2/3)*(3/np.pi)**(1/3)*n_au**(-2/3)*hartree*bohr**3/(A*d)
assert abs(parameters[0]/linear_I-1) < 1e-5

# Sizes of effects omitted from the flat-band contact. Mass and permittivity are
# GaAs-like; g=2 and the Rashba coefficient are generous, well above GaAs values.
mass_ratio, eps_r, doping_cm3 = 0.067, 12.9, 1e17
mass, eps, doping = mass_ratio*sc.m_e, eps_r*sc.epsilon_0, doping_cm3*1e6
nc = 2*(mass*sc.k*300/(2*np.pi*sc.hbar**2))**1.5
bending = barrier-kt300*np.log(nc/doping)
assert bending > 0
width = np.sqrt(2*eps*bending/(sc.e*doping))
field = sc.e*doping*width/eps
image = np.sqrt(sc.e*field/(4*np.pi*eps))
tunnel = sc.hbar/2*np.sqrt(doping/(mass*eps))
zeeman = 2*sc.physical_constants['Bohr magneton in eV/T'][0]*2
rashba_alpha = 0.05
k_thermal = np.sqrt(2*mass*sc.k*300)/sc.hbar*1e-10
rashba = 2*rashba_alpha*k_thermal

print(f"Inputs: hopping {t:.2f} eV, gap {2*delta:.2f} eV, bare midgap {bare_midgap:.2f} eV")
print(f"Inputs: layer spacing {d:.2f} angstrom, cell area {A:.1f} angstrom^2")
print(f"Inputs: metal center {metal_center:.2f} eV, exchange splitting {metal_split:.2f} eV")
print(f"Inputs: interface bond up {interface_bonds[0]:.2f} eV, down {interface_bonds[1]:.2f} eV")
print(f"Inputs: semiconductor exchange parameter I {I:.2f} eV")
print(f"Layers: explicit metal {n_metal}, explicit semiconductor {n_semi}")
print(f"Electrostatic coefficient C: {C:.4f} eV")
print(f"Bulk metal electrons per site: up {metal_density(main['left'][0]):.4f}, down {metal_density(main['left'][1]):.4f}")
print(f"Common electron barrier: {barrier:.5f} eV = {barrier*sc.e:.4e} J")
print(f"Deep edge difference, up-down: {edge[0]-edge[1]:.2e} eV")
print(f"Transmission onsets: up {thresholds[0]:.6f}, down {thresholds[1]:.6f} eV")
print(f"Electrostatic step: solved {main['phi'][-1]:.6f}, charge moment {moment_step:.6f} eV")
for label, n in zip(('up', 'down'), main['n']):
    print(f"Excess electrons in semiconductor, {label}: {np.sum(n[n_metal:]-semi_density):.6f}")
print("Layer: depth angstrom | moment electrons | splitting down-up eV | gap-state polarization")
for layer in (1, 2, 3, 4, 6, 10, 20, 30, 40):
    j = layer-1
    print(f"{layer:2d}: {depth[j]:5.1f} | {main['m'][j]: .3e} | {I*main['m'][j]: .3e} | {polarization[j]: .4f}")
print(f"Gap-state density decay rate: complex band {2*kappa:.5f} 1/angstrom")
print(f"Gap-state density decay rate: up {decay[0]:.5f}, down {decay[1]:.5f} 1/angstrom")
print(f"Gap-state density decay length: {1/(2*kappa):.3f} angstrom")
print(f"Transmission 0.05 eV above barrier: up {trans[0]:.5f}, down {trans[1]:.5f}")
print(f"Thermal current ratio at 300 K, up/down: {current_ratio:.4f}")
print(f"False barrier difference from that ratio, down-up: {kt300*np.log(current_ratio):.5f} eV")
print(f"Activation energies at 300 K: up {hot[0][1]:.5f}, down {hot[1][1]:.5f} eV")
print(f"Activation energies at 100 K: up {cold[0][1]:.5f}, down {cold[1][1]:.5f} eV")
for s, e, tr in zip(variant_splits, variant_edges, variant_trans):
    print(f"Equal bonds {t:.1f} eV, metal splitting {s:.1f} eV: barrier {np.mean(e):.5f}, difference {e[0]-e[1]:.1e} eV")
    print(f"  Transmission 0.05 eV above that barrier: up {tr[0]:.5f}, down {tr[1]:.5f}")
print(f"Barrier with 45 explicit metal layers: {long_barrier:.5f} eV")
print(f"Magnetic semiconductor, imposed splitting 0.1 eV: onset difference {magnetic_gap:.6f} eV")
print(f"Largest density difference from finite-chain check: {density_error:.2e} electrons")
print(f"Local exchange I: formula {linear_I:.4f}, libxc {parameters[0]:.4f} eV")
print(f"Local exchange-correlation I (PW92): {parameters[1]:.4f} eV")
print(f"Rough device inputs: doping {doping_cm3:.1e} cm^-3, mass {mass_ratio:.3f} m_e, permittivity {eps_r:.1f}")
print(f"Depletion width: {width*1e10:.1f} angstrom; maximum field {field*1e-8:.4f} MV/cm")
print(f"Field bending across 10 angstrom: {field*1e-9:.5f} eV")
print(f"Image lowering: {image:.5f} eV; tunnelling energy E00 {tunnel:.5f} eV")
print(f"Thermal energy at 300 K: {kt300:.5f} eV")
print(f"Zeeman splitting for g=2 at 2 T: {zeeman:.6f} eV")
print(f"Rashba splitting at thermal k, coefficient {rashba_alpha:.2f} eV angstrom: {rashba:.5f} eV")
print("all tests passed")
```

Running it gives:

```
Inputs: hopping 1.50 eV, gap 1.40 eV, bare midgap 0.30 eV
Inputs: layer spacing 1.40 angstrom, cell area 16.0 angstrom^2
Inputs: metal center 1.60 eV, exchange splitting 2.00 eV
Inputs: interface bond up 2.00 eV, down 1.00 eV
Inputs: semiconductor exchange parameter I 1.00 eV
Layers: explicit metal 30, explicit semiconductor 40
Electrostatic coefficient C: 15.8332 eV
Bulk metal electrons per site: up 0.4359, down 0.1663
Common electron barrier: 0.60398 eV = 9.6769e-20 J
Deep edge difference, up-down: -1.93e-10 eV
Transmission onsets: up 0.603984, down 0.603984 eV
Electrostatic step: solved -0.396016, charge moment -0.396016 eV
Excess electrons in semiconductor, up: 0.124689
Excess electrons in semiconductor, down: -0.127228
Layer: depth angstrom | moment electrons | splitting down-up eV | gap-state polarization
 1:   1.4 |  1.494e-01 |  1.494e-01 |  0.1209
 2:   2.8 |  3.529e-02 |  3.529e-02 |  0.0880
 3:   4.2 |  3.464e-02 |  3.464e-02 |  0.1152
 4:   5.6 |  1.107e-02 |  1.107e-02 |  0.1049
 6:   8.4 |  3.748e-03 |  3.748e-03 |  0.1099
10:  14.0 |  4.681e-04 |  4.681e-04 |  0.1120
20:  28.0 |  3.165e-06 |  3.165e-06 |  0.1123
30:  42.0 |  2.420e-08 |  2.420e-08 |  0.1123
40:  56.0 |  1.930e-10 |  1.930e-10 |  0.1123
Gap-state density decay rate: complex band 0.32731 1/angstrom
Gap-state density decay rate: up 0.32731, down 0.32731 1/angstrom
Gap-state density decay length: 3.055 angstrom
Transmission 0.05 eV above barrier: up 0.34137, down 0.88600
Thermal current ratio at 300 K, up/down: 0.3374
False barrier difference from that ratio, down-up: -0.02809 eV
Activation energies at 300 K: up 0.64043, down 0.63600 eV
Activation energies at 100 K: up 0.61647, down 0.61537 eV
Equal bonds 1.5 eV, metal splitting 0.0 eV: barrier 0.62576, difference 0.0e+00 eV
  Transmission 0.05 eV above that barrier: up 0.49134, down 0.49134
Equal bonds 1.5 eV, metal splitting 2.0 eV: barrier 0.54208, difference -5.0e-11 eV
  Transmission 0.05 eV above that barrier: up 0.50727, down 0.53977
Barrier with 45 explicit metal layers: 0.60398 eV
Magnetic semiconductor, imposed splitting 0.1 eV: onset difference 0.100000 eV
Largest density difference from finite-chain check: 1.79e-04 electrons
Local exchange I: formula 1.3308, libxc 1.3308 eV
Local exchange-correlation I (PW92): 0.9149 eV
Rough device inputs: doping 1.0e+17 cm^-3, mass 0.067 m_e, permittivity 12.9
Depletion width: 898.3 angstrom; maximum field 0.1260 MV/cm
Field bending across 10 angstrom: 0.01260 eV
Image lowering: 0.03750 eV; tunnelling energy E00 0.00632 eV
Thermal energy at 300 K: 0.02585 eV
Zeeman splitting for g=2 at 2 T: 0.000232 eV
Rashba splitting at thermal k, coefficient 0.05 eV angstrom: 0.00213 eV
all tests passed
```
